**Hall viscosity in no-slip Poiseuille flow**

In a weak magnetic field, no-slip hydrodynamics gives the Hall coefficient R_H = (1/nq)[1 − 6(l/w)²], where n and q are the carrier density and charge, l is the mean free path of the second angular harmonic, and w is the channel width. The program asserts that shear stresses solved on an angular grid agree with the derived viscosities, and that a finite-difference flow built on them gives the predicted Hall change, including its finite-field factor. It also asserts that a kinetic solution with diffuse walls obeys the bulk viscosity and Hall-field laws at mid-channel to within 1%. The formula with weak friction is asserted against a separate finite-difference flow. For l/w = 0.1 the output shows a Hall change of −6.0% without friction and −7.0% with it. The kinetic voltage between ideal contacts on diffuse walls changes by only about −0.5%, so the coefficient 6 does not carry over to that measurement. The program asserts that refining the mesh moves this last value by less than a tenth of the no-slip change; the printed shift is 1.4×10⁻⁴.

## Verification by program

```python
"""
Hall viscosity in a two-dimensional channel with no-slip Poiseuille flow.

Result under test: the Hall coefficient is
    R_H = (1/(n q)) * [1 - 6 (l/w)^2 / (1 + (2 l/r_c)^2)],
so in a weak field its fractional change is -6 (l/w)^2.
  n, q : carrier density and charge      w   : channel width
  l    : mean free path of the second angular harmonic (l_ee)
  r_c  : cyclotron radius                u   : drift velocity along x
Dimensionless parts use w = 1, Fermi speed = 1, mass = 1, and
b = w/r_c. The distribution chi(y, theta) is the energy displacement of
the Fermi surface; its mean over angle is the electrochemical potential.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded


def angular_operators(path, b, n_angles):
    """Angles and the local operator: collisions plus magnetic rotation."""
    index = np.arange(n_angles)
    theta = (index + 0.5) * 2 * np.pi / n_angles
    delta = theta[:, None] - theta[None, :]
    conserved = (1 + 2 * np.cos(delta)) / n_angles
    parity = 1.0 - 2.0 * ((index[:, None] - index[None, :]) % 2)
    half_angle = delta / 2 + np.eye(n_angles)   # diagonal is reset below
    derivative = 0.5 * parity / np.tan(half_angle)
    np.fill_diagonal(derivative, 0.0)
    local = (np.eye(n_angles) - conserved) / path - b * derivative
    return theta, local


def shear_stresses(path, b, n_angles=32):
    """Second harmonics (sin 2theta, cos 2theta) for unit shear du/dy = 1."""
    theta, local = angular_operators(path, b, n_angles)
    source = -np.sin(theta) * np.cos(theta)
    chi = np.linalg.lstsq(local, source, rcond=1e-11)[0]
    return (2 * np.mean(chi * np.sin(2 * theta)),
            2 * np.mean(chi * np.cos(2 * theta)))


def no_slip_flow(source, inverse_d_squared, n_cells=2000):
    """Finite-difference solution of u'' - u/D^2 = source, u = 0 at walls."""
    h = 1.0 / n_cells
    bands = np.zeros((3, n_cells - 1))
    bands[0, 1:] = 1 / h**2
    bands[1] = -2 / h**2 - inverse_d_squared
    bands[2, :-1] = 1 / h**2
    u = np.zeros(n_cells + 1)
    u[1:-1] = solve_banded((1, 1), bands, np.full(n_cells - 1, source))
    return u, h


def kinetic_channel(path, b, n_angles, n_cells):
    """Boltzmann equation in a channel with diffuse walls, unit drive along x.

    The lower wall emits at potential zero. The upper wall emits at the
    potential that makes its net current vanish; flux conservation then
    makes the current vanish at the lower wall too.
    """
    theta, local = angular_operators(path, b, n_angles)
    s, c = np.sin(theta), np.cos(theta)
    half, h = n_angles // 2, 1.0 / n_cells
    block = np.hstack([-np.diag(s) / h + local / 2,
                       np.diag(s) / h + local / 2])
    size = (n_cells + 1) * n_angles
    band = 3 * half - 1
    bands = np.zeros((2 * band + 1, size))
    rhs = np.zeros(size)
    bands[band, :half] = 1.0
    row = np.arange(n_angles)[:, None]
    col = np.arange(2 * n_angles)[None, :]
    for cell in range(n_cells):
        start = cell * n_angles
        bands[band + half + row - col, start + col] = block
        rhs[half + start:half + start + n_angles] = c
    weight = s[:half] / s[:half].sum()
    last = n_cells * n_angles
    for k in range(half):
        r = last + half + k
        bands[band, r] = 1.0
        for p in range(half):
            bands[band + r - (last + p), last + p] = -weight[p]
    chi = solve_banded((band, band), bands, rhs).reshape(n_cells + 1, n_angles)
    u = 2 * np.mean(chi * c, axis=1)
    potential = np.mean(chi, axis=1)
    flow = np.sum(u[1:] + u[:-1]) * h / 2
    contact_ratio = -(weight @ chi[-1, :half]) / (b * flow)
    m = n_cells // 2
    field = -(potential[m + 1] - potential[m - 1]) / (2 * h)
    u_mid = (u[m - 1] + 2 * u[m] + u[m + 1]) / 4
    curvature = (u[m - 1] - 2 * u[m] + u[m + 1]) / h**2
    hall_length_squared = (field / b - u_mid) / curvature
    return contact_ratio, curvature, hall_length_squared


# Stresses from the angular equation, then the flow built on them.
worst_stress = 0.0
worst_hall = 0.0
for path, b in [(0.1, 0.01), (0.05, 2.0), (0.2, 3.0)]:
    stress_s, stress_c = shear_stresses(path, b)
    denominator = 1 + (2 * path * b)**2
    formula_s = -path / 2 / denominator
    formula_c = -b * path**2 / denominator
    error = max(abs(stress_s / formula_s - 1), abs(stress_c / formula_c - 1))
    worst_stress = max(worst_stress, error)
    # Unit force along x balances the gradient of half the sin 2theta part.
    u, h = no_slip_flow(2 / stress_s, 0.0)
    flow = np.sum(u[1:] + u[:-1]) * h / 2
    slope = np.gradient(u, h, edge_order=2)
    voltage_over_b = flow - stress_c / (2 * b) * (slope[-1] - slope[0])
    numerical_change = voltage_over_b / flow - 1
    formula_change = -6 * path**2 / denominator
    worst_hall = max(worst_hall, abs(numerical_change / formula_change - 1))
assert worst_stress < 1e-8
assert worst_hall < 1e-5

# Full kinetic solution: bulk laws at mid-channel, far from the wall layers.
test_path = 0.05
test_contact, test_curvature, test_hall = kinetic_channel(
    test_path, 1e-3, 48, 240)
viscosity_ratio = (-1 / test_curvature) / (test_path / 4)
hall_law_ratio = test_hall / (test_path**2 / 2)
assert abs(viscosity_ratio - 1) < 0.01
assert abs(hall_law_ratio - 1) < 0.01

# Worked example: round model parameters.
e, hbar, k_b = const.e, const.hbar, const.k
density = 3e15            # m^-2
mass = 0.07 * const.m_e
mobility = 200.0          # m^2/(V s)
l_ee, width = 0.5e-6, 5e-6
field_b, current, temperature = 1e-3, 1e-6, 20.0

k_f = np.sqrt(2 * np.pi * density)
v_f = hbar * k_f / mass
e_f = (hbar * k_f)**2 / (2 * mass)
r_c = hbar * k_f / (e * field_b)
l_mr = v_f * mass * mobility / e
l_ee_scale = hbar * v_f * e_f / (k_b * temperature)**2
nu = v_f * l_ee / 4
nu_hall = v_f * l_ee**2 / (2 * r_c)
u_mean = current / (density * e * width)
e_x = 12 * mass * nu * u_mean / (e * width**2)
change = -6 * (l_ee / width)**2
r_hall_0 = 1 / (density * e)
r_hall = r_hall_0 * (1 + change)
v_hall_0 = r_hall_0 * current * field_b
v_hall = r_hall * current * field_b

# Friction: formula against a finite-difference flow.
d_gurzhi = 0.5 * np.sqrt(l_ee * l_mr)
t = np.tanh(width / (2 * d_gurzhi))
change_friction = -(l_ee**2 / d_gurzhi) * t / (width - 2 * d_gurzhi * t)
u, h = no_slip_flow(-1.0, (width / d_gurzhi)**2)
flow = np.sum(u[1:] + u[:-1]) * h / 2
slope = np.gradient(u, h, edge_order=2)
numerical_friction = (l_ee / width)**2 / 2 * (slope[-1] - slope[0]) / flow
assert abs(numerical_friction / change_friction - 1) < 1e-4

# Wall layers at the example's own ratios, on two meshes.
ratio_l, ratio_b = l_ee / width, width / r_c
coarse = kinetic_channel(ratio_l, ratio_b, 48, 160)[0]
fine = kinetic_channel(ratio_l, ratio_b, 80, 300)[0]
assert abs(fine - coarse) < 0.1 * abs(change)

print("TESTS")
print(f"largest relative error, shear stresses: {worst_stress:.1e}")
print(f"largest relative error, Hall change: {worst_hall:.1e}")
print(f"kinetic test, l_ee/w: {test_path:.2f}")
print(f"kinetic viscosity / (v l_ee/4): {viscosity_ratio:.5f}")
print(f"kinetic Hall-field term / (l_ee^2/2): {hall_law_ratio:.5f}")
print("INPUTS")
print(f"density: {density * 1e-4:.1e} cm^-2")
print(f"mass: {mass / const.m_e:.3f} electron masses")
print(f"mobility: {mobility * 1e4:.1e} cm^2/(V s)")
print(f"l_ee: {l_ee * 1e6:.2f} um")
print(f"width: {width * 1e6:.2f} um")
print(f"magnetic field: {field_b * 1e3:.2f} mT")
print(f"current: {current * 1e6:.2f} uA")
print(f"temperature: {temperature:.1f} K")
print("RESULTS")
print(f"Fermi speed: {v_f:.4e} m/s")
print(f"Fermi energy: {e_f / e * 1e3:.3f} meV")
print(f"cyclotron radius: {r_c * 1e6:.2f} um")
print(f"kinematic viscosity: {nu:.5f} m^2/s")
print(f"Hall viscosity, magnitude: {nu_hall:.4e} m^2/s")
print(f"mean drift speed: {u_mean:.2f} m/s")
print(f"driving field: {e_x:.3f} V/m")
print(f"fractional Hall change: {change:.4f}")
print(f"Hall coefficient without Hall viscosity: {r_hall_0:.2f} m^2/C")
print(f"Hall coefficient with Hall viscosity: {r_hall:.2f} m^2/C")
print(f"Hall voltage without Hall viscosity: {v_hall_0 * 1e6:.4f} uV")
print(f"Hall voltage with Hall viscosity: {v_hall * 1e6:.4f} uV")
print(f"change of Hall voltage: {(v_hall - v_hall_0) * 1e9:.2f} nV")
print(f"mean Hall field, no Hall viscosity: {field_b * u_mean:.4f} V/m")
print(f"uniform field offset: {change * field_b * u_mean:.5f} V/m")
print("NEGLECTED EFFECTS")
print(f"scale hbar v E_F/(kT)^2 for l_ee: {l_ee_scale * 1e6:.2f} um")
print(f"momentum-relaxing path: {l_mr * 1e6:.2f} um")
print(f"friction length D: {d_gurzhi * 1e6:.3f} um")
print(f"fractional Hall change with friction: {change_friction:.4f}")
print(f"finite field, (2 l_ee/r_c)^2: {(2 * l_ee / r_c)**2:.2e}")
print(f"thermal smearing, (kT/E_F)^2: {(k_b * temperature / e_f)**2:.4f}")
landau = hbar * e * field_b / mass / (k_b * temperature)
print(f"Landau spacing / kT: {landau:.2e}")
print(f"drift speed / Fermi speed: {u_mean / v_f:.2e}")
print(f"kinetic wall-contact Hall change: {fine - 1:.4f}")
print(f"mesh shift of that change: {fine - coarse:.1e}")
print(f"same / (l_ee/w)^2, example: {(fine - 1) / ratio_l**2:.2f}")
print(f"same / (l_ee/w)^2, at l_ee/w = {test_path:.2f}: "
      f"{(test_contact - 1) / test_path**2:.2f}")
print("finished without a failed check")
```

Printed output:

```
TESTS
largest relative error, shear stresses: 1.0e-13
largest relative error, Hall change: 2.5e-07
kinetic test, l_ee/w: 0.05
kinetic viscosity / (v l_ee/4): 1.00000
kinetic Hall-field term / (l_ee^2/2): 0.99985
INPUTS
density: 3.0e+11 cm^-2
mass: 0.070 electron masses
mobility: 2.0e+06 cm^2/(V s)
l_ee: 0.50 um
width: 5.00 um
magnetic field: 1.00 mT
current: 1.00 uA
temperature: 20.0 K
RESULTS
Fermi speed: 2.2706e+05 m/s
Fermi energy: 10.259 meV
cyclotron radius: 90.37 um
kinematic viscosity: 0.02838 m^2/s
Hall viscosity, magnitude: 3.1408e-04 m^2/s
mean drift speed: 416.10 m/s
driving field: 2.256 V/m
fractional Hall change: -0.0600
Hall coefficient without Hall viscosity: 2080.50 m^2/C
Hall coefficient with Hall viscosity: 1955.67 m^2/C
Hall voltage without Hall viscosity: 2.0805 uV
Hall voltage with Hall viscosity: 1.9557 uV
change of Hall voltage: -124.83 nV
mean Hall field, no Hall viscosity: 0.4161 V/m
uniform field offset: -0.02497 V/m
NEGLECTED EFFECTS
scale hbar v E_F/(kT)^2 for l_ee: 0.52 um
momentum-relaxing path: 18.07 um
friction length D: 1.503 um
fractional Hall change with friction: -0.0703
finite field, (2 l_ee/r_c)^2: 1.22e-04
thermal smearing, (kT/E_F)^2: 0.0282
Landau spacing / kT: 9.60e-04
drift speed / Fermi speed: 1.83e-03
kinetic wall-contact Hall change: -0.0056
mesh shift of that change: 1.4e-04
same / (l_ee/w)^2, example: -0.56
same / (l_ee/w)^2, at l_ee/w = 0.05: -0.78
finished without a failed check
```
